# Capacitor correction from constant-charge to constant-potential barriers, tested against cell-size extrapolation: a numerical check

```python
# Result under test: dOmega(Phi1) = dE - (1/2) dn dPhi + R  (charge change dq = -dn).
# dE, dPhi: energy and work-function change at fixed electron number N (state 1 -> 2);
# dn: electrons needed to bring state 2 back to Phi1; Omega = E + Phi N; Phi = -dE/dN.
# Model: electrode z=0, conducting plane z=D, dielectric EPS, square cell L x L, area A,
# wide-band Anderson-Newns adsorbate at height z (u=z/D), occupation n, charge q=1-n, y=1-N.
# Compared with cell-size extrapolation and an isolated-ion image series; then an
# unscreened counter-case (frozen point ions at height d). Units: eV, angstrom, e.
import numpy as np, mpmath as mp
from math import pi, sin, tan, log, exp, sqrt
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma, k0

KE = sc.e / (4 * pi * sc.epsilon_0 * 1e-10)
HARTREE = sc.physical_constants['Hartree energy in eV'][0]
D, EPS, W, PHI1, U, B, ZC, D0, A0, A1 = 5.0, 8.0, 4.5, 4.0, 2.0, 1.2, 2.5, 0.4, 0.3, 1.6
def lattice_zeta(s):  # analytically continued sum' |n|^(-2s) on the unit square lattice
    return float(4 * mp.zeta(s) * 4 ** (-mp.mpf(s)) * (mp.zeta(s, 0.25) - mp.zeta(s, 0.75)))
MAD, DIP = lattice_zeta(0.5), lattice_zeta(1.5)
CAREA = EPS / (4 * pi * KE * D)
well = lambda z: B * ((z - ZC) ** 2 - 1) ** 2
width = lambda z: D0 * exp(-(z - ZC))
level = lambda z: A0 + A1 * (z - ZC) - W
hyb = lambda z, n: -width(z) / pi * log(sin(pi * n))
root = lambda f, a, b: brentq(f, a, b, xtol=1e-15, rtol=1e-14)
def stationary(f, lo, hi, sign):
    z = minimize_scalar(lambda t: sign * f(t), bounds=(lo, hi), method='bounded',
                        options={'xatol': 1e-9}).x
    assert lo + 0.01 < z < hi - 0.01
    return z
find_min = lambda f: stationary(f, 3.3, 3.7, 1)
find_max = lambda f: stationary(f, 2.0, 3.0, -1)
def shells(L, gmax):
    i = np.arange(-int(gmax * L / (2 * pi)) - 1, int(gmax * L / (2 * pi)) + 2)
    m, c = np.unique(i[:, None] ** 2 + i[None, :] ** 2, return_counts=True)
    g = 2 * pi / L * np.sqrt(m)
    keep = (m > 0) & (g <= gmax)
    return g[keep], c[keep]
def s_iso(z):
    return (2 * np.euler_gamma + digamma(z / D) + digamma(1 - z / D)) / (2 * D)
def s_lat(z, L):
    i = np.arange(-6, 7); R = L * np.hypot(i[:, None], i[None, :]).ravel(); R = R[R > 0]
    return sum(4 / D * sin(m * pi * z / D) ** 2 * k0(m * pi * R / D).sum() for m in range(1, 7))

class Cell:
    def __init__(self, L, b=0.0):
        self.L, self.A, self.b, self.cache = L, L * L, b, {}
        self.Cg = CAREA * self.A
        self.g, self.mult = shells(L, 12.0)
    def s(self, z):
        if z not in self.cache:
            a, c = np.exp(-2 * self.g * z), np.exp(-2 * self.g * (D - z))
            t = self.mult * 2 * pi / self.g * (2 * a * c - a - c) / (1 - a * c)
            self.cache[z] = MAD / self.L + t.sum() / self.A
        return self.cache[z]
    def fixed_N(self, z, N):  # returns E, q, Phi
        y, p, K = 1 - N, 2 * pi * KE / (EPS * self.A), U + KE * self.s(z) / EPS
        a, de = level(z) + W, width(z)
        n = root(lambda n: a - K * (1 - n) + 2 * p * (y - 1 + n) * z - de / tan(pi * n),
                 1e-9, 1 - 1e-9)
        q = 1 - n
        E = (well(z) + hyb(z, n) + level(z) * n - W * (N - n) + 0.5 * K * q * q
             + p * ((y - q) ** 2 * z + y * y * (D - z)) + self.b * y ** 3 / (6 * self.A ** 2))
        Phi = W + 2 * p * ((y - q) * z + y * (D - z)) + self.b * y * y / (2 * self.A ** 2)
        return E, q, Phi
    def fixed_Phi(self, z, Phi):  # numerical Legendre transform; returns Omega, N, q
        y0 = self.Cg * (Phi - W)
        N = root(lambda N: self.fixed_N(z, N)[2] - Phi,
                 -1 - y0 - 0.3 * self.Cg, 2 - y0 + 0.3 * self.Cg)
        E, q, _ = self.fixed_N(z, N)
        return E + Phi * N, N, q
    def cap(self, z, N, h=1e-3):
        return -2 * h / (self.fixed_N(z, N + h)[2] - self.fixed_N(z, N - h)[2])
    def pair(self, za, zb):  # fixed geometries; remainder R direct and predicted
        O1, N1, q1 = self.fixed_Phi(za, PHI1); E1 = self.fixed_N(za, N1)[0]
        E2, q2, P2 = self.fixed_N(zb, N1); O2, N2, _ = self.fixed_Phi(zb, PHI1)
        r = dict(N1=N1, q1=q1, q2=q2, dE=E2 - E1, dP=P2 - PHI1, dn=N2 - N1, dO=O2 - O1, O1=O1)
        r['f'] = -0.5 * r['dn'] * r['dP']; r['R'] = r['dO'] - r['dE'] - r['f']
        m, h = 0.5 * (N1 + N2), 0.1
        P = [self.fixed_N(zb, m + k * h)[2] for k in (-1, 0, 1)]
        r['Rp'] = r['dn'] ** 3 / 12 * (P[0] - 2 * P[1] + P[2]) / h ** 2
        r['C1'], r['C2'] = self.cap(za, N1), self.cap(zb, N1)
        return r

def omega_inf(z, Phi):  # isolated ion between planes held at fixed potential
    K, ion = U + KE * s_iso(z) / EPS, (Phi - W) * (1 - z / D)
    n = root(lambda n: level(z) + Phi - K * (1 - n) - ion - width(z) / tan(pi * n), 1e-9, 1 - 1e-9)
    q = 1 - n
    return well(z) + hyb(z, n) + (level(z) + Phi) * n + 0.5 * K * q * q + q * ion, q
def barrier_inf(Phi):
    a, b = find_min(lambda z: omega_inf(z, Phi)[0]), find_max(lambda z: omega_inf(z, Phi)[0])
    return omega_inf(b, Phi)[0] - omega_inf(a, Phi)[0], a, b
OI, z1i, z2i = barrier_inf(PHI1)
q1i, q2i = omega_inf(z1i, PHI1)[1], omega_inf(z2i, PHI1)[1]
dni = (q1i * z1i - q2i * z2i) / D
slope = (barrier_inf(PHI1 + 1e-3)[0] - barrier_inf(PHI1 - 1e-3)[0]) / 2e-3
assert abs(slope - dni) < 1e-5

for L in (8.0, 24.0):  # Fourier vs images + Bessel; Phi vs finite difference of E
    c = Cell(L)
    for z in (1.6, 2.7, 3.5):
        assert abs(c.s(z) + 4 * pi * z * (D - z) / (D * c.A) - s_iso(z) - s_lat(z, L)) < 1e-9
        for cc in (c, Cell(L, 5000.0)):
            fd = -(cc.fixed_N(z, 1.2 + 1e-4)[0] - cc.fixed_N(z, 1.2 - 1e-4)[0]) / 2e-4
            assert abs(fd - cc.fixed_N(z, 1.2)[2]) < 1e-7

res = {}
for L in (8.0, 10.0, 12.0, 16.0, 24.0, 32.0, 48.0):
    c = Cell(L)
    z1 = find_min(lambda z: c.fixed_Phi(z, PHI1)[0]); N1 = c.fixed_Phi(z1, PHI1)[1]
    assert abs(find_min(lambda z: c.fixed_N(z, N1)[0]) - z1) < 1e-5
    zE = find_max(lambda z: c.fixed_N(z, N1)[0])
    zO = find_max(lambda z: c.fixed_Phi(z, PHI1)[0])
    r = c.pair(z1, zE); r.update(z1=z1, zE=zE, zO=zO, Cg=c.Cg)
    r['OL'] = c.fixed_Phi(zO, PHI1)[0] - r['O1']
    r['corr'] = r['dE'] + r['f']
    r['tan'] = r['dE'] - 0.5 * r['C2'] * r['dP'] ** 2
    r['ion'] = r['dE'] + 0.5 * (r['q2'] - r['q1']) * r['dP']
    h = 0.01; lo, hi = c.pair(z1, zE - h), c.pair(z1, zE + h)
    r['fp'] = (hi['f'] - lo['f']) / (2 * h)
    r['kap'] = (hi['dE'] + hi['f'] + lo['dE'] + lo['f'] - 2 * r['corr']) / h ** 2
    r['del'], r['delp'] = r['OL'] - r['dO'], r['fp'] ** 2 / (2 * abs(r['kap']))
    r['latp'] = 0.5 * KE / EPS * (q2i ** 2 * s_lat(z2i, L) - q1i ** 2 * s_lat(z1i, L))
    K = U + KE * (s_iso(zE) + s_lat(zE, L)) / EPS + pi * width(zE) / sin(pi * r['q2']) ** 2
    r['dC'] = (zE / D) ** 2 / K
    assert abs(r['C2'] - c.Cg - r['dC']) < 1e-4 * r['dC']
    assert r['f'] < 0 and abs(r['corr'] - OI) < 0.2 * abs(r['dE'] - OI)
    P2 = PHI1 + r['dP']; O1b, N1b, _ = c.fixed_Phi(z1, P2)  # mirror result at Phi2
    r['mir'], r['dnm'] = c.fixed_Phi(zE, P2)[0] - O1b, N1 - N1b
    r['mirp'] = r['dE'] + 0.5 * r['dnm'] * r['dP']
    res[L] = r
r10, r16 = res[10.0], res[16.0]
assert abs(r16['mir'] - r16['mirp']) < 0.01 * abs(r16['f'])
assert abs(r16['del'] / r16['delp'] - 1) < 0.05
exp_del = log(res[24.0]['del'] / res[48.0]['del']) / log(4); assert abs(exp_del - 2) < 0.1
assert abs((r10['OL'] - OI) / r10['latp'] - 1) < 0.05
budget = -r10['Rp'] - r10['delp'] + r10['latp']
assert abs(budget / (r10['corr'] - OI) - 1) < 0.1
rem = {}
for b, power in ((0.0, 3), (5000.0, 2)):
    p, p2 = Cell(24.0, b).pair(z1i, z2i), Cell(48.0, b).pair(z1i, z2i)
    assert abs(p['R'] - p['Rp']) < 0.05 * abs(p['R']) + 1e-10
    rem[b] = (p['R'], p['Rp'], log(p['R'] / p2['R']) / log(4))
    assert abs(rem[b][2] - power) < 0.2
p = Cell(24.0).pair(z1i, 1.6)  # geometries with clearly different capacitance
e1, e2 = [p['dE'] - 0.5 * p[k] * p['dP'] ** 2 - p['dO'] for k in ('C1', 'C2')]
assert abs(e2) < 0.05 * abs(e1)
big = (24.0, 32.0, 48.0)
fit = np.polyfit([1e3 / L ** 2 for L in big], [res[L]['dE'] for L in big], 2)
assert abs(fit[2] - OI) < 2e-5 and abs(1e3 * fit[1] / (dni ** 2 / (2 * CAREA)) - 1) < 0.01
lin = np.polyfit([res[L]['dP'] for L in (8.0, 10.0, 12.0)], [res[L]['dE'] for L in (8.0, 10.0, 12.0)], 1)
assert abs(lin[1] - OI) < 0.03
ya, yb, xa, xb = (res[32.0]['ion'] - OI) * 1024, (res[48.0]['ion'] - OI) * 2304, 1 / 1024, 1 / 2304
ion_lim, ion_pred = (yb * xa - ya * xb) / (xa - xb), 0.5 * (q2i - q1i + dni) * dni / CAREA
assert abs(ion_lim / ion_pred - 1) < 0.03

d, a_ion = 3.5, 4.0  # unscreened counter-case, unit charges; capacitor term for a uniform counter-charge sheet at z=d
def w_per(dx, dy, L, K=200):  # real-space periodic pair energy with analytic tail
    i = np.arange(-K, K + 1) * L
    R = np.hypot(i[:, None] + dx, i[None, :] + dy).ravel(); R = R[R > 1e-9]
    s, h = np.sqrt(R * R + 4 * d * d), (K + 0.5) * L
    tail = 8 * sqrt(2) * d * d / h - 16 * d ** 4 / h ** 3 * (sqrt(0.5) - sqrt(0.5) ** 3 / 3)
    return KE / EPS * ((4 * d * d / (R * s * (R + s))).sum() + tail / L ** 2)
def raw_err(L):
    g, m = shells(L, 6.0)
    return KE / EPS * (2 * pi * d / L ** 2 + MAD / (2 * L) + 1 / (4 * d)
                       - pi / L ** 2 * (m * np.exp(-2 * g * d) / g).sum())
cap_term = lambda L: -2 * pi * KE * d / (EPS * L * L)
uns = []
for M in (1, 2, 3, 4):
    L = M * a_ion
    T = {(i, j): w_per(i * a_ion, j * a_ion, L) for i in range(M) for j in range(M)}
    en = lambda S: 0.5 * sum(T[((u[0] - v[0]) % M, (u[1] - v[1]) % M)] for u in S for v in S)
    full = list(T)
    err = en(full[1:]) - en(full) + w_per(0, 0, a_ion)  # single-ion image term cancels
    assert abs(err - raw_err(L)) < 1e-6
    uns.append((L, err, cap_term(L), err + cap_term(L)))
assert abs(uns[0][3]) < abs(uns[0][1]) and abs(uns[3][3]) > abs(uns[3][1])
asym = 0.5 * w_per(0, 0, 80.0) / (KE / EPS * DIP * d * d / 80.0 ** 3); assert abs(asym - 1) < 0.01
cross = brentq(lambda L: raw_err(L) + 0.5 * cap_term(L), d, 5 * d) / d

print(f"D={D} A, eps={EPS}, W={W} eV, Phi1={PHI1} eV, U={U} eV, B={B} eV, zc={ZC} A")
print(f"width={D0} exp(-x) eV, level+W={A0}+{A1}x eV, x=(z-zc)/(1 A)")
print(f"e^2/(4 pi eps0)={KE:.4f} eV A; Cg/A={CAREA:.6f} e/(V A^2)")
print(f"lattice sums: Madelung {MAD:.5f}, dipole {DIP:.4f}")
print(f"infinite cell: z1={z1i:.4f} A, q1={q1i:.4f} e, z2={z2i:.4f} A, q2={q2i:.4f} e")
print(f"infinite cell: dn={dni:.4f}, dq_ion={q2i - q1i:.4f} e, dBarrier/dPhi={slope:.4f}")
print(f"infinite-cell barrier = {OI:.5f} eV = {OI / HARTREE:.6f} hartree")
print("L/A  zTS(N)/A zTS(Phi)/A dPhi/eV  dn     dq_ion/e Cg/(e/V) C2/(e/V)")
for L, r in res.items():
    print(f"{L:4.0f} {r['zE']:.4f} {r['zO']:.4f} {r['dP']:.4f} {r['dn']:.4f} "
          f"{r['q2'] - r['q1']:.4f} {r['Cg']:.4f} {r['C2']:.4f}")
print("L/A  barriers/eV: raw, corr(dn), corr(C2), corr(ion), fixed Phi same cell")
for L, r in res.items():
    print(f"{L:4.0f} {r['dE']:.5f} {r['corr']:.5f} {r['tan']:.5f} {r['ion']:.5f} {r['OL']:.5f}")
print(f"quadratic 1/A fit (L=24,32,48): intercept {fit[2]:.5f} eV = {fit[2] / HARTREE:.6f} hartree")
print(f"1/A slope: fit {1e3 * fit[1]:.3f}, dn^2/(2Cg/A) {dni ** 2 / (2 * CAREA):.3f} eV A^2")
print(f"linear fit in dPhi (L=8,10,12): intercept {lin[1]:.5f} eV, slope {lin[0]:.4f}")
print(f"L=10: N1={r10['N1']:.4f}, z1={r10['z1']:.4f} A, q1={r10['q1']:.4f} e, q2={r10['q2']:.4f} e")
print(f"L=10: correction {r10['f']:.5f} eV = {r10['f'] / HARTREE:.6f} hartree")
print(f"L=10: rate factor of correction at 300 K {exp(-r10['f'] * sc.e / (sc.k * 300)):.1f}")
print(f"L=10: raw error {r10['dE'] - OI:.5f} eV, corrected error {r10['corr'] - OI:.5f} eV")
print(f"L=10: R direct {r10['R']:.2e}, predicted {r10['Rp']:.2e} eV")
print(f"L=10: f'={r10['fp']:.4f} eV/A, kappa={r10['kap']:.3f} eV/A^2")
print(f"L=10: saddle shift direct {r10['del']:.5f}, predicted {r10['delp']:.5f} eV")
print(f"L=10: lateral direct {r10['OL'] - OI:.5f}, predicted {r10['latp']:.5f} eV")
print(f"L=10: predicted budget {budget:.5f} eV; u^2/K={r10['dC']:.4f} e/V")
print(f"L=16 at Phi2: dn'={r16['dnm']:.4f}, direct {r16['mir']:.5f}, formula {r16['mirp']:.5f} eV")
print(f"saddle-shift exponent in 1/A: {exp_del:.3f}")
for b, v in rem.items():
    print(f"b={b:.0f} eV A^4, L=24: R={v[0]:.3e}, pred {v[1]:.3e} eV, exponent {v[2]:.3f}")
print(f"L=24, z2=1.6 A: C1={p['C1']:.4f}, C2={p['C2']:.4f} e/V, dPhi={p['dP']:.4f} eV")
print(f"L=24, z2=1.6 A: error with C1 {e1:.2e}, with C2 {e2:.2e} eV")
print(f"ion-charge error x A: extrapolated {ion_lim:.3f}, predicted {ion_pred:.3f} eV A^2")
print(f"unscreened, d={d} A, ion spacing {a_ion} A: L/A, raw err, correction, corr err /eV")
for v in uns:
    print(f"{v[0]:4.0f} {v[1]:.5f} {v[2]:.5f} {v[3]:.5f}")
print(f"unscreened: direct/dipole asymptote at L=80 A {asym:.4f}; crossover for counter-charge sheet at z=d: L/d={cross:.3f}")
print("OK")
```

It prints:

```
D=5.0 A, eps=8.0, W=4.5 eV, Phi1=4.0 eV, U=2.0 eV, B=1.2 eV, zc=2.5 A
width=0.4 exp(-x) eV, level+W=0.3+1.6x eV, x=(z-zc)/(1 A)
e^2/(4 pi eps0)=14.3996 eV A; Cg/A=0.008842 e/(V A^2)
lattice sums: Madelung -3.90026, dipole 9.0336
infinite cell: z1=3.4866 A, q1=0.8700 e, z2=2.7294 A, q2=0.3621 e
infinite cell: dn=0.4090, dq_ion=-0.5079 e, dBarrier/dPhi=0.4090
infinite-cell barrier = 0.60138 eV = 0.022100 hartree
L/A  zTS(N)/A zTS(Phi)/A dPhi/eV  dn     dq_ion/e Cg/(e/V) C2/(e/V)
   8 2.6818 2.7302 0.6306 0.4241 -0.4053 0.5659 0.6773
  10 2.6974 2.7296 0.4228 0.4197 -0.4386 0.8842 0.9969
  12 2.7067 2.7295 0.3014 0.4168 -0.4584 1.2733 1.3859
  16 2.7164 2.7294 0.1742 0.4135 -0.4793 2.2636 2.3755
  24 2.7236 2.7294 0.0790 0.4111 -0.4949 5.0931 5.2041
  32 2.7261 2.7294 0.0448 0.4102 -0.5006 9.0544 9.1650
  48 2.7280 2.7294 0.0200 0.4095 -0.5046 20.3723 20.4827
L/A  barriers/eV: raw, corr(dn), corr(C2), corr(ion), fixed Phi same cell
   8 0.72554 0.59183 0.59086 0.59774 0.59707
  10 0.68669 0.59797 0.59761 0.59398 0.60033
  12 0.66273 0.59992 0.59977 0.59365 0.60111
  16 0.63699 0.60096 0.60093 0.59524 0.60136
  24 0.61753 0.60129 0.60129 0.59798 0.60138
  32 0.61053 0.60135 0.60135 0.59933 0.60138
  48 0.60546 0.60137 0.60137 0.60042 0.60138
quadratic 1/A fit (L=24,32,48): intercept 0.60138 eV = 0.022100 hartree
1/A slope: fit 9.458, dn^2/(2Cg/A) 9.460 eV A^2
linear fit in dPhi (L=8,10,12): intercept 0.60568 eV, slope 0.1904
L=10: N1=0.8360, z1=3.4866 A, q1=0.8693 e, q2=0.4307 e
L=10: correction -0.08871 eV = -0.003260 hartree
L=10: rate factor of correction at 300 K 30.9
L=10: raw error 0.08531 eV, corrected error -0.00340 eV
L=10: R direct -1.41e-04, predicted -1.41e-04 eV
L=10: f'=0.1545 eV/A, kappa=-4.882 eV/A^2
L=10: saddle shift direct 0.00249, predicted 0.00244 eV
L=10: lateral direct -0.00105, predicted -0.00105 eV
L=10: predicted budget -0.00335 eV; u^2/K=0.1126 e/V
L=16 at Phi2: dn'=0.4114, direct 0.67290, formula 0.67283 eV
saddle-shift exponent in 1/A: 1.992
b=0 eV A^4, L=24: R=-1.101e-06, pred -1.101e-06 eV, exponent 2.933
b=5000 eV A^4, L=24: R=1.567e-04, pred 1.567e-04 eV, exponent 1.925
L=24, z2=1.6 A: C1=5.2053, C2=5.1017 e/V, dPhi=0.1076 eV
L=24, z2=1.6 A: error with C1 -6.00e-04, with C2 -4.13e-07 eV
ion-charge error x A: extrapolated -2.286, predicted -2.287 eV A^2
unscreened, d=3.5 A, ion spacing 4.0 A: L/A, raw err, correction, corr err /eV
   4 1.72496 -2.47394 -0.74898
   8 0.30630 -0.61849 -0.31218
  12 0.10189 -0.27488 -0.17299
  16 0.04517 -0.15462 -0.10945
unscreened: direct/dipole asymptote at L=80 A 0.9968; crossover for counter-charge sheet at z=d: L/d=2.251
OK
```
